# Why multipolar QED has no direct coupling between separated neutral molecules: a program that tests the result

```python
"""
Result under test: for neutral molecules A and B with disjoint polarization
fields P_A and P_B, the transverse cross energy
    W = (1/eps0) * integral of P_A(transverse) . P_B(transverse)
equals minus their Coulomb energy V, so V + W = 0.
P of a molecule is a sum of charge-weighted line distributions running from
its reference centre to each charge. Lengths are in nm, charges in units of e,
wavenumbers in 1/nm, energies in eV. 'width' is the standard deviation of an
optional Gaussian smearing of every source. Single-mode tests use
dimensionless variables with hbar = eps0 = mass = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import erf

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def coulomb_energy(mol1, mol2, width=0.0):
    q1, x1, c1 = mol1
    q2, x2, c2 = mol2
    r = np.linalg.norm((c1 + x1)[:, None] - (c2 + x2)[None], axis=2)
    screening = erf(r / (2 * width)) if width > 0 else 1.0
    return COULOMB * np.sum(np.outer(q1, q2) * screening / r)


def polarization_k(mol, k):
    """Fourier transform of the straight-path polarization."""
    q, x, centre = mol
    u = k @ x.T
    phase = np.exp(-1j * (k @ centre)[:, None] - 0.5j * u)
    return (phase * np.sinc(u / (2 * np.pi)) * q) @ x


def projected_energies(mol1, mol2, width, k_max, n=100, n_phi=48):
    """Transverse and longitudinal cross energies by wavevector quadrature."""
    node, weight = np.polynomial.legendre.leggauss(n)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    cos_t, ph = np.meshgrid(node, phi, indexing="ij")
    sin_t = np.sqrt(1 - cos_t**2)
    unit = np.stack([sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t], -1)
    unit = unit.reshape(-1, 3)
    solid = np.repeat(weight, n_phi) * 2 * np.pi / n_phi
    trans = longi = 0.0
    for k, wk in zip(k_max * (node + 1) / 2, k_max * weight / 2):
        p1 = polarization_k(mol1, k * unit)
        p2 = polarization_k(mol2, k * unit)
        l1, l2 = np.sum(p1 * unit, 1), np.sum(p2 * unit, 1)
        t1, t2 = p1 - l1[:, None] * unit, p2 - l2[:, None] * unit
        factor = wk * k**2 * np.exp(-(k * width)**2) / (2 * np.pi)**3
        trans += factor * np.sum(solid * np.sum(t1.conj() * t2, 1).real)
        longi += factor * np.sum(solid * (l1.conj() * l2).real)
    return 4 * np.pi * COULOMB * trans, 4 * np.pi * COULOMB * longi


def path_elements(mol, bend, n=24):
    """Points and charge-weighted tangents on paths from centre to charges."""
    q, x, centre = mol
    node, weight = np.polynomial.legendre.leggauss(n)
    s, w = ((node + 1) / 2)[None, :, None], (weight / 2)[None, :, None]
    points = centre + s * x[:, None] + s * (1 - s) * bend
    tangents = q[:, None, None] * w * (x[:, None] + (1 - 2 * s) * bend)
    return points.reshape(-1, 3), tangents.reshape(-1, 3)


def path_energy(mol1, mol2, bend1=np.zeros(3), bend2=np.zeros(3)):
    """Transverse cross energy from the off-origin transverse delta."""
    a, ta = path_elements(mol1, bend1)
    b, tb = path_elements(mol2, bend2)
    r = a[:, None] - b[None]
    d = np.linalg.norm(r, axis=2)
    along1 = np.einsum("ijk,ik->ij", r, ta)
    along2 = np.einsum("ijk,jk->ij", r, tb)
    return COULOMB * np.sum(3 * along1 * along2 / d**5 - ta @ tb.T / d**3)


def contact_energy(mol1, mol2, width):
    """(1/eps0) integral P1.P2 for smeared sources, in real space."""
    a, ta = path_elements(mol1, np.zeros(3))
    b, tb = path_elements(mol2, np.zeros(3))
    r2 = np.sum((a[:, None] - b[None])**2, axis=2)
    overlap = np.exp(-r2 / (4 * width**2)) / (4 * np.pi * width**2)**1.5
    return 4 * np.pi * COULOMB * np.sum((ta @ tb.T) * overlap)


charges = np.array([1.0, 1.0, -1.0, -1.0])
offsets_A = np.array([[0.00, 0.01, 0.04], [0.01, 0.00, -0.04],
                      [0.05, -0.03, 0.06], [-0.02, 0.04, 0.03]])
offsets_B = np.array([[0.04, 0.00, 0.01], [-0.04, 0.01, 0.00],
                      [0.03, 0.05, -0.05], [0.02, -0.02, -0.03]])
centre_A, centre_B = np.zeros(3), np.array([0.0, 0.0, 0.6])
A = (charges, offsets_A, centre_A)
B = (charges, offsets_B, centre_B)
R = np.linalg.norm(centre_B - centre_A)
radius_A = np.linalg.norm(offsets_A, axis=1).max()
radius_B = np.linalg.norm(offsets_B, axis=1).max()
assert abs(charges.sum()) < 1e-14 and radius_A + radius_B < R

# Divergence of P equals minus the charge density, in Fourier space.
k_test = np.random.default_rng(1).normal(size=(50, 3)) * 20
for mol in (A, B):
    rho_k = np.exp(-1j * k_test @ (mol[2] + mol[1]).T) @ mol[0]
    div_k = 1j * np.sum(k_test * polarization_k(mol, k_test), axis=1)
    assert np.allclose(div_k, -rho_k, atol=1e-11)

# Main cancellation: pair sum against wavevector and path integrals.
width = 0.04
V = coulomb_energy(A, B)
W, L = projected_energies(A, B, width, 6 / width)
W_path = path_energy(A, B)
bend_A, bend_B = np.array([0.08, 0.05, 0.0]), np.array([-0.03, 0.09, 0.04])
W_bent = path_energy(A, B, bend_A, bend_B)
assert abs(L - V) < 1e-8 * abs(V)
assert abs(W + V) < 1e-8 * abs(V)
assert abs(W_path + V) < 1e-10 * abs(V)
assert abs(W_bent + V) < 1e-10 * abs(V)

# Leading multipole: shrink both molecules; odd corrections average out.
dip_A, dip_B = charges @ offsets_A, charges @ offsets_B
axis = (centre_B - centre_A) / R
V_dipole = COULOMB * (dip_A @ dip_B
                      - 3 * (dip_A @ axis) * (dip_B @ axis)) / R**3
t = 0.01
V_small = np.mean([coulomb_energy((charges, s * offsets_A, centre_A),
                                  (charges, s * offsets_B, centre_B))
                   for s in (t, -t)]) / t**2
assert abs(V_small / V_dipole - 1) < 1e-4

# Overlapping smeared molecules keep a contact energy.
B_near = (charges, offsets_B, np.array([0.0, 0.0, 0.1]))
V_near = coulomb_energy(A, B_near, width)
W_near = projected_energies(A, B_near, width, 6 / width)[0]
contact = contact_energy(A, B_near, width)
assert abs(contact) > 1e-3
assert abs(V_near + W_near - contact) < 1e-8 * (abs(V_near) + abs(W_near))

# Ions: one negative charge removed from each molecule.
ion_charges = np.array([1.0, 1.0, -1.0, 0.0])
ion_A = (ion_charges, offsets_A, centre_A)
ion_B = (ion_charges, offsets_B, centre_B)
probe_A = (np.array([ion_charges.sum()]), np.zeros((1, 3)), centre_A)
probe_B = (np.array([ion_charges.sum()]), np.zeros((1, 3)), centre_B)
V_ion, W_ion = coulomb_energy(ion_A, ion_B), path_energy(ion_A, ion_B)
ion_rest = (coulomb_energy(probe_A, ion_B) + coulomb_energy(ion_A, probe_B)
            - coulomb_energy(probe_A, probe_B))
assert abs(V_ion + W_ion - ion_rest) < 1e-9

# Sharp mode cutoffs, point sources; small-cutoff law checked at 0.1 per nm.
cutoffs = (0.1, 1.0, 10.0, 30.0)
W_cut = [projected_energies(A, B, 0.0, K)[0] for K in cutoffs]
W_low = 4 * np.pi * COULOMB * (dip_A @ dip_B) * cutoffs[0]**3 / (9 * np.pi**2)
assert abs(W_cut[0] / W_low - 1) < 0.02
assert all(abs(w + V) > 0.01 * abs(V) for w in W_cut)

# Intramolecular transverse energy survives and grows for narrower sources.
self_wide = projected_energies(A, A, width, 6 / width)[0] / 2
self_narrow = projected_energies(A, A, width / 2, 12 / width)[0] / 2
assert self_narrow > 2 * self_wide > 0

# Gradient of the path integral of a nonuniform vector potential.
X, Y, Z, x, y, z, lam = sp.symbols("X Y Z x y z lam")
vec_pot = sp.Matrix([Y * Z**2 + X * Y, X**2 * Z - Y**2, X * Y**2 + Z * X])
mag = sp.Matrix([sp.diff(vec_pot[2], Y) - sp.diff(vec_pot[1], Z),
                 sp.diff(vec_pot[0], Z) - sp.diff(vec_pot[2], X),
                 sp.diff(vec_pot[1], X) - sp.diff(vec_pot[0], Y)])
rel = sp.Matrix([x, y, z])
on_path = {X: 1 + lam * x, Y: 2 + lam * y, Z: -1 + lam * z}
at_charge = {X: 1 + x, Y: 2 + y, Z: -1 + z}
action = sp.integrate(sp.expand(rel.dot(vec_pot.subs(on_path))), (lam, 0, 1))
torque = lam * rel.cross(mag.subs(on_path))
for i, coordinate in enumerate((x, y, z)):
    magnetic = sp.integrate(sp.expand(torque[i]), (lam, 0, 1))
    rest = sp.diff(action, coordinate) - vec_pot[i].subs(at_charge) - magnetic
    assert sp.expand(rest) == 0

# Two bound charges and one mode: minimal and multipolar normal frequencies.
# Variable order: x1, x2, field amplitude, p1, p2, field momentum.
g1, g2, w1, w2, w_mode = 0.5, 0.4, 1.0, 1.3, 0.9
symplectic = np.block([[np.zeros((3, 3)), np.eye(3)],
                       [-np.eye(3), np.zeros((3, 3))]])


def frequencies(quadratic_form):
    return np.sort(np.abs(np.linalg.eigvals(symplectic @ quadratic_form)))[::2]


binding = np.diag([w1**2, w2**2, w_mode**2, 0, 0, 0])
rows_min = np.array([[0, 0, -g1, 1, 0, 0], [0, 0, -g2, 0, 1, 0],
                     [0, 0, 0, 0, 0, 1.0]])
rows_mult = np.array([[0, 0, 0, 1, 0, 0], [0, 0, 0, 0, 1, 0],
                      [g1, g2, 0, 0, 0, 1.0]])
form_mult = binding + rows_mult.T @ rows_mult
form_cut = form_mult.copy()
form_cut[0, 1] -= g1 * g2
form_cut[1, 0] -= g1 * g2
freq_min = frequencies(binding + rows_min.T @ rows_min)
freq_mult, freq_cut = frequencies(form_mult), frequencies(form_cut)
assert np.allclose(freq_min, freq_mult, atol=1e-10)
assert np.max(np.abs(freq_cut - freq_min)) > 1e-3

# Static sources linearly coupled to one quantized mode.
n_fock = 60
lower = np.diag(np.sqrt(np.arange(1, n_fock)), 1)
field_momentum = 1j * (lower.T - lower) / np.sqrt(2)


def ground_energy(source):
    bare = np.diag(np.arange(n_fock) + 0.5)
    return np.linalg.eigvalsh(bare + source * field_momentum)[0]


s_A, s_B = 0.7, 0.4
cross_shift = (ground_energy(s_A + s_B) - ground_energy(s_A)
               - ground_energy(s_B) + ground_energy(0.0))
assert abs(cross_shift + s_A * s_B) < 1e-10

print("Charges in each molecule (e):", charges)
for name, offs in (("A", offsets_A), ("B", offsets_B)):
    for i, row in enumerate(offs, 1):
        print(f"Offset of charge {name}{i} (nm):", np.round(row, 3))
print(f"Centre separation along z: {R:.3f} nm")
print(f"Enclosing radii A, B: {radius_A:.4f}, {radius_B:.4f} nm")
print("Dipole A (e nm):", np.round(dip_A, 4) + 0.0)
print("Dipole B (e nm):", np.round(dip_B, 4) + 0.0)
print(f"e^2/(4 pi eps0): {COULOMB:.6f} eV nm")
print(f"Smearing width: {width:.3f} nm")
print(f"Coulomb energy V, pair sum: {V:.8f} eV")
print(f"Coulomb energy V: {V * const.e:.5e} J")
print(f"Longitudinal energy, k integral: {L:.8f} eV")
print(f"Transverse energy W, k integral: {W:.8f} eV")
print(f"Transverse energy W, straight paths: {W_path:.8f} eV")
print(f"Transverse energy W, bent paths: {W_bent:.8f} eV")
print(f"|V + W|, k integral: {abs(V + W):.1e} eV")
print(f"Dipole-dipole estimate of V: {V_dipole:.6f} eV")
print(f"V minus dipole estimate: {V - V_dipole:.6f} eV")
print(f"Overlap case, centre separation: {B_near[2][2]:.3f} nm")
print(f"Overlap case, smeared Coulomb: {V_near:.6f} eV")
print(f"Overlap case, transverse: {W_near:.6f} eV")
print(f"Overlap case, contact energy: {contact:.6f} eV")
print(f"Ion charge of each molecule: {ion_charges.sum():.0f} e")
print(f"Ions, Coulomb energy: {V_ion:.6f} eV")
print(f"Ions, transverse energy: {W_ion:.6f} eV")
print(f"Ions, uncancelled remainder: {ion_rest:.6f} eV")
for K, w in zip(cutoffs, W_cut):
    print(f"Transverse energy for k < {K:g} /nm: {w:.5e} eV")
print(f"Small-cutoff formula at {cutoffs[0]:g} /nm: {W_low:.5e} eV")
print(f"Intramolecular A, width {width:.3f} nm: {self_wide:.4f} eV")
print(f"Intramolecular A, width {width / 2:.3f} nm: {self_narrow:.4f} eV")
print(f"Mode model couplings g1, g2: {g1}, {g2} (dimensionless)")
print(f"Mode model w1, w2, w_mode: {w1}, {w2}, {w_mode} (dimensionless)")
print("Minimal frequencies (dimensionless):", np.round(freq_min, 6))
print("Multipolar frequencies (dimensionless):", np.round(freq_mult, 6))
print("Without cross term (dimensionless):", np.round(freq_cut, 6))
print(f"Static mode sources A, B: {s_A}, {s_B} (dimensionless)")
print(f"Static mode cross shift: {cross_shift:.6f} (dimensionless)")
print("every check passed")
```

Printed output:

```
Charges in each molecule (e): [ 1.  1. -1. -1.]
Offset of charge A1 (nm): [0.   0.01 0.04]
Offset of charge A2 (nm): [ 0.01  0.   -0.04]
Offset of charge A3 (nm): [ 0.05 -0.03  0.06]
Offset of charge A4 (nm): [-0.02  0.04  0.03]
Offset of charge B1 (nm): [0.04 0.   0.01]
Offset of charge B2 (nm): [-0.04  0.01  0.  ]
Offset of charge B3 (nm): [ 0.03  0.05 -0.05]
Offset of charge B4 (nm): [ 0.02 -0.02 -0.03]
Centre separation along z: 0.600 nm
Enclosing radii A, B: 0.0837, 0.0768 nm
Dipole A (e nm): [-0.02  0.   -0.09]
Dipole B (e nm): [-0.05 -0.02  0.09]
e^2/(4 pi eps0): 1.439965 eV nm
Smearing width: 0.040 nm
Coulomb energy V, pair sum: 0.12316121 eV
Coulomb energy V: 1.97326e-20 J
Longitudinal energy, k integral: 0.12316121 eV
Transverse energy W, k integral: -0.12316121 eV
Transverse energy W, straight paths: -0.12316121 eV
Transverse energy W, bent paths: -0.12316121 eV
|V + W|, k integral: 1.6e-15 eV
Dipole-dipole estimate of V: 0.114664 eV
V minus dipole estimate: 0.008497 eV
Overlap case, centre separation: 0.100 nm
Overlap case, smeared Coulomb: -2.464298 eV
Overlap case, transverse: -10.691903 eV
Overlap case, contact energy: -13.156201 eV
Ion charge of each molecule: 1 e
Ions, Coulomb energy: 1.960636 eV
Ions, transverse energy: -0.044835 eV
Ions, uncancelled remainder: 1.915801 eV
Transverse energy for k < 0.1 /nm: -1.44609e-06 eV
Transverse energy for k < 1 /nm: -1.41885e-03 eV
Transverse energy for k < 10 /nm: -1.69551e-01 eV
Transverse energy for k < 30 /nm: -7.69519e-02 eV
Small-cutoff formula at 0.1 /nm: -1.44636e-06 eV
Intramolecular A, width 0.040 nm: 16.4123 eV
Intramolecular A, width 0.020 nm: 120.7668 eV
Mode model couplings g1, g2: 0.5, 0.4 (dimensionless)
Mode model w1, w2, w_mode: 1.0, 1.3, 0.9 (dimensionless)
Minimal frequencies (dimensionless): [0.704763 1.144941 1.449972]
Multipolar frequencies (dimensionless): [0.704763 1.144941 1.449972]
Without cross term (dimensionless): [0.678463 1.207157 1.411546]
Static mode sources A, B: 0.7, 0.4 (dimensionless)
Static mode cross shift: -0.280000 (dimensionless)
every check passed
```
